\section{Scale length of a thin film between a gate and a ground plane}

\subsection{Premises and mode equation}

A planar stack consists of a gate, a front insulator of thickness $t_i$ and relative permittivity $\varepsilon_i$, a semiconductor film ($t_s$, $\varepsilon_s$), a buried oxide ($t_b$, $\varepsilon_b$) and a ground plane. The coordinate $x$ runs along the channel and $y$ runs across the stack, with $y=0$ at the interface between front insulator and film. The gate then lies at $y=-t_i$ and the ground plane at $y=t_s+t_b$. Both are equipotentials. Fixed and mobile charges are taken to depend on $y$ alone, and the stack is uniform in the third direction.

Let $\psi(x,y)$ be the electrostatic potential minus the $x$-independent solution that carries the charges and the two electrode voltages. Then $\psi$ obeys Laplace's equation in each layer and vanishes on the gate and the ground plane, while $\psi$ and $\varepsilon\,\partial\psi/\partial y$ are continuous at the interfaces. Separation gives $\psi=f(y)\,e^{\pm x/\lambda}$. With $k=1/\lambda$,
\begin{equation}
-\frac{d}{dy}\left(\varepsilon\frac{df}{dy}\right)=k^2\varepsilon f,\qquad f(-t_i)=f(t_s+t_b)=0 .
\label{eq:sl}
\end{equation}
Multiplication by $f$ and integration across the stack give $\int\varepsilon f'^2\,dy=k^2\int\varepsilon f^2\,dy$, so $k^2>0$ and $k$ may be taken positive. The scale length of the stack is the largest $\lambda$, which belongs to the smallest $k$.

In the two insulators the boundary conditions select $f\propto\sin k(y+t_i)$ and $f\propto\sin k(t_s+t_b-y)$. Define
\begin{equation}
Y_1=\varepsilon_i\cot(kt_i),\qquad Y_2=\varepsilon_b\cot(kt_b).
\label{eq:y}
\end{equation}
Continuity then imposes on the film side of the interfaces
\begin{equation}
\frac{f'(0)}{f(0)}=\frac{kY_1}{\varepsilon_s},\qquad
\frac{f'(t_s)}{f(t_s)}=-\frac{kY_2}{\varepsilon_s}.
\label{eq:bc}
\end{equation}
The first condition gives $f\propto\cos ky+(Y_1/\varepsilon_s)\sin ky$ in the film. Insertion into the second gives
\begin{equation}
\varepsilon_s(Y_1+Y_2)\cos kt_s=(\varepsilon_s^2-Y_1Y_2)\sin kt_s ,
\label{eq:cs}
\end{equation}
and, after division,
\begin{equation}
\tan\frac{t_s}{\lambda}=R,\qquad
R=\frac{\varepsilon_s(Y_1+Y_2)}{\varepsilon_s^2-Y_1Y_2}.
\label{eq:tan}
\end{equation}

Multiplying Eq.~(\ref{eq:cs}) by $\sin kt_i\,\sin kt_b$ removes the poles of the cotangents:
\begin{eqnarray}
0&=&\varepsilon_s\cos kt_s\left(\varepsilon_i\cos kt_i\sin kt_b+\varepsilon_b\sin kt_i\cos kt_b\right)\nonumber\\
&&-\sin kt_s\left(\varepsilon_s^2\sin kt_i\sin kt_b-\varepsilon_i\varepsilon_b\cos kt_i\cos kt_b\right).
\label{eq:d}
\end{eqnarray}
For $\varepsilon_i=\varepsilon_s=\varepsilon_b$ the right-hand side is $\varepsilon_s^2\sin k(t_i+t_s+t_b)$. The largest scale length of a stack with equal permittivities is therefore $(t_i+t_s+t_b)/\pi$.

The numerical case is a silicon film with $t_s=$ 6~nm on a buried oxide with $t_b=$ 10~nm. The film is given the bulk static dielectric constant of silicon, $\varepsilon_s=$ 11.7, a compiled value at 300~K (Ioffe Institute). The remaining parameters are assumed: $t_i=$ 1~nm, $\varepsilon_i=$ 3.9 and $\varepsilon_b=$ 3.9. The scale lengths below are those of this model stack.

\subsection{A wrong attempt}

\textbf{The argument in this subsection is wrong, and so is its answer.}

For $k\to0$ both $Y_1$ and $Y_2$ grow as $1/k$. Hence $Y_1Y_2>\varepsilon_s^2$ at large $\lambda$, and $R$ is negative. A positive angle below $\pi$ with a negative tangent lies in the second quadrant. Equation~(\ref{eq:tan}) is therefore inverted as
\begin{equation}
kt_s=\pi+\arctan R\qquad\mbox{(wrong)},
\label{eq:wrong}
\end{equation}
where $\arctan$ denotes the principal value, between $-\pi/2$ and $\pi/2$. The largest scale length is sought by raising $k$ from zero until the two sides agree. The first agreement occurs at $k=$ 0.327~nm$^{-1}$, and the attempt reports
\begin{equation}
\lambda_{\rm wrong}=\mbox{3.05~nm}\qquad\mbox{(wrong)}.
\label{eq:wrongnum}
\end{equation}

\subsection{The symptom}

Substitution into Eq.~(\ref{eq:tan}) does not expose the error, because the reported value satisfies that equation. The shape of the mode does expose it. In the buried oxide $f\propto\sin(d/\lambda)$, where $d$ is the distance from the ground plane. This function vanishes at $d=\pi\lambda$. For the reported value $\pi\lambda_{\rm wrong}=$ 9.59~nm, which is less than $t_b$. The mode thus has a node inside the oxide, 0.41~nm from the film.

Equation~(\ref{eq:sl}) is a regular Sturm--Liouville problem with positive, piecewise constant $\varepsilon$. By Sturm's oscillation theorem its lowest mode has no interior node. A value of $\lambda$ below $t_b/\pi=$ 3.18~nm therefore cannot be the largest scale length.

\subsection{The faulty line}

The faulty line is Eq.~(\ref{eq:wrong}). Its quadrant was determined where $Y_1Y_2>\varepsilon_s^2$, but the line was then used for every $k$. As $k$ rises from zero, $Y_1Y_2$ falls and first reaches $\varepsilon_s^2$ at $k=$ 0.0893~nm$^{-1}$, or $\lambda=$ 11.2~nm. There the denominator of $R$ changes sign, and $R$ jumps from $-\infty$ to $+\infty$. The principal arctangent jumps upward by $\pi$, whereas the angle required by the interface conditions is continuous. Beyond this point the term $\pi$ in Eq.~(\ref{eq:wrong}) has to be dropped:
\begin{equation}
kt_s=\arctan R .
\label{eq:branch}
\end{equation}
The largest root lies on this second piece. The attempt retained the extra $\pi$ and passed over it.

\subsection{Mended derivation}

The jump disappears when each interface keeps its own angle. Let
\begin{equation}
\alpha=\arctan\frac{Y_1}{\varepsilon_s},\qquad
\beta=\arctan\frac{Y_2}{\varepsilon_s},
\label{eq:ab}
\end{equation}
both with principal values. The first condition in Eq.~(\ref{eq:bc}) gives $f\propto\cos(ky-\alpha)$ in the film. The second becomes $\tan(kt_s-\alpha)=\tan\beta$, so that
\begin{equation}
kt_s=\alpha+\beta+m\pi,\qquad m\ \mbox{an integer}.
\label{eq:phase}
\end{equation}
Taking the tangent of both sides and using the addition theorem recovers Eq.~(\ref{eq:tan}).

It remains to find which $m$ belongs to the smallest $k$. Consider the interval $0<k<K$ with $K=\pi/\max(t_i,t_b)$, in which neither cotangent has a pole. For an insulator of thickness $t$ and permittivity $\varepsilon$,
\begin{equation}
\frac{d}{dk}\arctan\left(\frac{\varepsilon}{\varepsilon_s}\cot kt\right)
=-\frac{t\,\varepsilon\,\varepsilon_s}{\varepsilon_s^2\sin^2kt+\varepsilon^2\cos^2kt}<0 .
\label{eq:mono}
\end{equation}
Both $\alpha$ and $\beta$ therefore decrease with $k$, and the function
\begin{equation}
G(k)=kt_s-\alpha(k)-\beta(k)
\label{eq:g}
\end{equation}
increases strictly. For $k\to0$ both angles tend to $\pi/2$, so $G\to-\pi$. For $k\to K$ the angle of the thicker insulator tends to $-\pi/2$. The other angle stays below $\pi/2$, or also tends to $-\pi/2$ if the thicknesses are equal. In either case $G$ ends above zero.

Consequently $G=0$ has exactly one root $k_1$ in this interval. Modes with $m\ge1$ require $G=m\pi>0$ and lie at larger $k$. Modes with $m\le-1$ would require $G\le-\pi$ and do not occur in the interval. Modes outside the interval have $k\ge K>k_1$. The scale length $\lambda_1=1/k_1$ is thus fixed by
\begin{equation}
\frac{t_s}{\lambda_1}=
\arctan\left(\frac{\varepsilon_i}{\varepsilon_s}\cot\frac{t_i}{\lambda_1}\right)+
\arctan\left(\frac{\varepsilon_b}{\varepsilon_s}\cot\frac{t_b}{\lambda_1}\right),
\qquad \lambda_1>\frac{\max(t_i,t_b)}{\pi}.
\label{eq:result}
\end{equation}
The inequality contains the bound $\lambda_1>t_b/\pi$. Since $\alpha+\beta<\pi$, the same equation also gives $\lambda_1>t_s/\pi$.

The construction also fixes the trend with thickness. At fixed $k$ in the interval, a thicker insulator lowers its angle and raises $G$. A thicker film raises $G$ through $kt_s$. Each change moves the root to smaller $k$, so $\lambda_1$ increases with $t_i$, $t_s$ and $t_b$. The bound makes $\lambda_1$ grow without limit as $t_b\to\infty$.

\subsection{Size of the error}

For the model stack, Eq.~(\ref{eq:result}) gives
\begin{equation}
k_1=\mbox{0.173~nm$^{-1}$},\qquad
\lambda_1=\mbox{5.79~nm}.
\label{eq:num}
\end{equation}
The two roots compare as follows; angles are in radians.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Correct root & Wrong choice\\
\hline
$\lambda$ (nm) & 5.79 & 3.05\\
$t_s/\lambda$ & 1.04 & 1.96\\
$t_b/\lambda$ & 1.73 & 3.27\\
$Y_1$ & 22.4 & 11.5\\
$Y_2$ & −0.614 & 29.1\\
$R$ & 1.69 & −2.41\\
Interior nodes & 0 & 1\\
\hline
\end{tabular}
\end{center}

At the correct root $R$ is positive and $t_s/\lambda_1$ lies in the first quadrant, as Eq.~(\ref{eq:branch}) requires. At the wrong choice $t_b/\lambda$ lies between $\pi$ and $2\pi$, which places one node in the buried oxide. The front insulator has none, because $t_i/\lambda<\pi$ there. The film has none either: Eq.~(\ref{eq:phase}) holds with $m=0$, so the argument of $\cos(ky-\alpha)$ runs from $-\alpha$ to $\beta$ and stays between $-\pi/2$ and $\pi/2$. With one interior node, the wrong choice is the second mode of the stack.

A finite-volume discretisation of Eq.~(\ref{eq:sl}) with cells of 0.25~nm supplies a check that contains no tangent. Its two largest scale lengths are 5.79~nm and 3.05~nm, which agree with the two roots within one part in a thousand.

The attempt underestimates the scale length by 47.3~per cent. To express this as an error in potential, consider a channel of length $L$ with the same coefficient $C$ of the mode at $x=0$ and $x=L$. The combination of $e^{x/\lambda}$ and $e^{-x/\lambda}$ that meets both end conditions is
\begin{equation}
c(x)=C\,\frac{\cosh[(x-L/2)/\lambda]}{\cosh(L/2\lambda)},\qquad
\frac{c(L/2)}{C}=\frac{1}{\cosh(L/2\lambda)} .
\label{eq:mid}
\end{equation}
For an assumed length $L=$ 20~nm, the fraction at mid-channel is 0.345 with $\lambda_1$ and 0.0755 with $\lambda_{\rm wrong}$. The wrong root understates the lowest mode's contribution there by a factor of 4.56.

If a fraction $\rho<1$ at mid-channel is prescribed instead, Eq.~(\ref{eq:mid}) requires
\begin{equation}
L=2\lambda\,{\rm arcosh}(1/\rho).
\label{eq:length}
\end{equation}
This length is proportional to $\lambda$. For every such $\rho$, the channel must be 1.90 times as long as the wrong root suggests.